# Quantum reflection from an attractive inverse-fourth-power tail: verification in Python

```python
"""Quantum reflection from V(z) = -C4/z^4 in front of an absorbing wall.

Result under test: R = 1 - 4 k beta4 for k -> 0, beta4 = sqrt(2 m C4)/hbar,
and WKB fails around z_E = sqrt(beta4/k), where |V| equals the energy.
Symbols: k = wavenumber far away, p(z) = local wavenumber,
Q = 3 p'^2/(4 p^4) - p''/(2 p^3) = WKB error function,
l = crossover length of the model V = -C4/(z^3 (z + l)),
wall_return = amplitude returned by the wall (0 for full absorption).
The wave equation is integrated with lengths in units of beta4.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import beta as beta_function, hankel1


def wavenumber_and_slope(z, k, l):
    attraction = 1.0 / (z**3 * (z + l))
    p = np.sqrt(k**2 + attraction)
    slope = -(4 * z**3 + 3 * l * z**2) * attraction**2 / (2 * p)
    return p, slope


def local_reflection(k, stops=(), l=0.0, wall_return=0.0):
    """|outward/inward WKB amplitude|^2 at each stop and far away."""
    start = 0.03 if l == 0 else 1e-3
    p, dp = wavenumber_and_slope(start, k, l)
    inward = np.exp(1j / start) / np.sqrt(p)
    outward = wall_return * np.exp(-1j / start) / np.sqrt(p)
    psi = inward + outward
    dpsi = 1j * p * (outward - inward) - dp / (2 * p) * psi

    def equation(z, y):
        return np.array([y[1], -(k**2 + 1 / (z**3 * (z + l))) * y[0]])

    points = np.array(list(stops) + [50.0 / k])
    sol = solve_ivp(equation, (start, points[-1]),
                    np.array([psi, dpsi], dtype=complex), method="DOP853",
                    t_eval=points, rtol=1e-10, atol=1e-13)
    assert sol.success
    p, dp = wavenumber_and_slope(points, k, l)
    total = sol.y[0]
    difference = (sol.y[1] + dp / (2 * p) * sol.y[0]) / (1j * p)
    return np.abs((total + difference) / (total - difference))**2


def failure_edges(k):
    """Edges of |Q| > 1 from the closed form, in units of beta4."""
    s = (5 / k)**(1 / 3)
    root = np.sqrt(s**2 - 4)
    return [np.sqrt((s - root) / 2 / k), np.sqrt((s + root) / 2 / k)]


# Symbolic tests: zero-energy solution and closed form of Q
z, ks, b = sp.symbols("z k beta", positive=True)
psi0 = z * sp.exp(sp.I * b / z)
assert sp.simplify(sp.diff(psi0, z, 2) + b**2 / z**4 * psi0) == 0
p_sym = sp.sqrt(ks**2 + b**2 / z**4)
dp_sym = sp.diff(p_sym, z)
Q_sym = (sp.Rational(3, 4) * dp_sym**2 / p_sym**4
         - sp.diff(p_sym, z, 2) / (2 * p_sym**3))
Q_closed = -5 * ks**2 * b**2 * z**6 / (b**2 + ks**2 * z**4)**3
assert sp.simplify(Q_sym - Q_closed) == 0
p0 = b / z**2
Q_zero = (sp.Rational(3, 4) * sp.diff(p0, z)**2 / p0**4
          - sp.diff(p0, z, 2) / (2 * p0**3))
assert sp.simplify(Q_zero) == 0
assert sp.simplify(sp.diff(1 / p0, z) - 2 * z / b) == 0

# Position, height, edges and integral of Q, from its definition
Q_num = sp.lambdify((z, ks), Q_sym.subs(b, 1), "numpy")
slope_num = sp.lambdify((z, ks), sp.diff(1 / p_sym, z).subs(b, 1), "numpy")
k_test = 0.01
z_E = 1 / np.sqrt(k_test)
peak = minimize_scalar(lambda t: -abs(Q_num(t, k_test)),
                       bounds=(0.2 * z_E, 4 * z_E), method="bounded",
                       options={"xatol": 1e-7})
assert abs(peak.x / z_E - 1) < 1e-4
assert abs(-peak.fun * k_test - 5 / 8) < 1e-7
slope_peak = minimize_scalar(lambda t: -abs(slope_num(t, k_test)),
                             bounds=(0.1 * z_E, 3 * z_E), method="bounded",
                             options={"xatol": 1e-7})
assert abs(slope_peak.x / z_E - 5**-0.25) < 1e-4
edges = failure_edges(k_test)
found = [brentq(lambda t: abs(Q_num(t, k_test)) - 1, 0.01 * z_E, z_E),
         brentq(lambda t: abs(Q_num(t, k_test)) - 1, z_E, 100 * z_E)]
assert np.allclose(edges, found, rtol=1e-8)
k_tiny = 1e-9
limits = [5**(-1 / 6) * k_tiny**(-1 / 3), 5**(1 / 6) * k_tiny**(-2 / 3)]
assert np.allclose(failure_edges(k_tiny), limits, rtol=1e-3)


def accumulated_error(k, lower, upper):
    def density(t):
        return abs(Q_num(t, k)) * np.sqrt(k**2 + t**-4)
    return quad(density, lower, upper, epsabs=1e-11, limit=200)[0]


integral = (accumulated_error(k_test, 1e-3, z_E)
            + accumulated_error(k_test, z_E, 100 * z_E))
coefficient = 1.25 * beta_function(1.25, 1.25)
assert abs(integral * np.sqrt(k_test) / coefficient - 1) < 1e-6
inner_integral = accumulated_error(k_test, 1e-3, edges[0])
assert inner_integral < edges[0]**5 * k_test**2

# Threshold law against direct integration of the wave equation
k_scan = [0.002, 0.005, 0.01, 0.02, 0.1, 0.5, 1.0]
R_scan = [local_reflection(k)[-1] for k in k_scan]
for k, R in zip(k_scan, R_scan):
    assert R <= np.tanh(coefficient / (2 * np.sqrt(k)))**2
    if k <= 0.02:
        assert abs((1 - R) / (4 * k) - 1) < 3 * k
        assert abs(-np.log(R) / (4 * k) - 1) < k / 2

# Split into WKB amplitudes, which are exact at zero energy for z^-4, the
# wave gains nearly all its reflection between the edges of the failure
# region; another split can place it elsewhere
R_in, R_out, R_far = local_reflection(k_test, edges)
assert R_in <= np.tanh(inner_integral / 2)**2 * (1 + 1e-5)
assert R_in < 0.002
assert abs((1 - R_out) / (1 - R_far) - 1) < 0.1

# Coefficient with a wall that returns amplitude
k_low = 1e-3
returned = 0.3
b_return = (1 - returned**2) / (1 + returned)**2
R_return = local_reflection(k_low, wall_return=returned)[-1]
b_return_num = -np.log(R_return) / (4 * k_low)
assert abs(b_return_num - b_return) < 2e-3


# Coefficient with a crossover to z^-3 close to the wall
def crossover_coefficient(l):
    return l / (np.pi * abs(hankel1(1, 2 / l))**2)


crossover_rows = []
for l in (0.5, 2.0):
    b_num = -np.log(local_reflection(k_low, l=l)[-1]) / (4 * k_low)
    assert abs(b_num - crossover_coefficient(l)) < 2e-3
    crossover_rows.append((l, b_num, crossover_coefficient(l)))
assert abs(crossover_coefficient(0.2) - (1 - 3 * 0.2**2 / 32)) < 2e-4

print("Threshold scan (pure z^-4, absorbing wall)")
for k, R in zip(k_scan, R_scan):
    print(f"k*beta4={k:.3f}: R={R:.6f}, 1-4k*beta4={1 - 4 * k:.4f}, "
          f"(1-R)/(4k*beta4)={(1 - R) / (4 * k):.5f}, "
          f"-lnR/(4k*beta4)={-np.log(R) / (4 * k):.5f}")
print(f"WKB failure at k*beta4 = {k_test}")
print(f"z_E/beta4 = {z_E:.3f}, max|Q| = {-peak.fun:.3f}")
print(f"peak of |d(1/p)/dz|: z/z_E = {slope_peak.x / z_E:.4f}, "
      f"height = {-slope_peak.fun:.3f}")
print(f"edges |Q|=1: z/beta4 = {edges[0]:.3f} and {edges[1]:.3f}")
print(f"integral of p|Q| times sqrt(k*beta4) = {coefficient:.5f}")
print(f"integral of p|Q| up to inner edge = {inner_integral:.5f}")
print(f"local R: inner edge {R_in:.6f}, outer edge {R_out:.6f}, "
      f"far {R_far:.6f}")
print(f"Coefficient b/beta4 from R at k*beta4 = {k_low}")
print(f"wall returns amplitude {returned}: numerical {b_return_num:.4f}, "
      f"formula {b_return:.4f}")
for l, b_num, b_formula in crossover_rows:
    print(f"crossover l/beta4={l}: numerical {b_num:.4f}, "
          f"formula {b_formula:.4f}")

# Worked example: model atom with round parameters, without gravity and
# without the thermal change of the tail at a warm wall
mass_u, C4_au, l_au = 20.0, 400.0, 1000.0
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
mass = mass_u * const.atomic_mass
beta4 = np.sqrt(2 * mass * C4_au * hartree * bohr**4) / const.hbar
l_ratio = l_au * bohr / beta4
print("Worked example")
print(f"m = {mass_u:.0f} u, C4 = {C4_au:.0f} E_h a0^4, l = {l_au:.0f} a0")
print(f"beta4 = {beta4 * 1e9:.2f} nm = {beta4 / bohr:.1f} a0")
print(f"l/beta4 = {l_ratio:.4f}, "
      f"b/beta4 = {crossover_coefficient(l_ratio):.5f}")
for speed in (1e-4, 1e-3):
    k_SI = mass * speed / const.hbar
    kb = k_SI * beta4
    inner, outer = failure_edges(kb)
    R_pure = local_reflection(kb)[-1]
    R_cross = local_reflection(kb, l=l_ratio)[-1]
    temperature = mass * speed**2 / 2 / const.k
    print(f"speed = {speed * 1e3:.1f} mm/s")
    print(f"  E/k_B = {temperature * 1e9:.4f} nK, "
          f"k = {k_SI * 1e-6:.5f} 1/um, k*beta4 = {kb:.5f}")
    print(f"  z_E = {beta4 / np.sqrt(kb) * 1e9:.1f} nm, "
          f"max|Q| = {5 / (8 * kb):.2f}")
    print(f"  |Q|>1 from {inner * beta4 * 1e9:.1f} nm "
          f"to {outer * beta4 * 1e9:.1f} nm")
    print(f"  R numerical = {R_pure:.5f}, 1-4k*beta4 = {1 - 4 * kb:.5f}, "
          f"exp(-4k*beta4) = {np.exp(-4 * kb):.5f}")
    print(f"  R with crossover = {R_cross:.5f}")

print("checks complete")
```

It prints:

```
Threshold scan (pure z^-4, absorbing wall)
k*beta4=0.002: R=0.992032, 1-4k*beta4=0.9920, (1-R)/(4k*beta4)=0.99598, -lnR/(4k*beta4)=0.99997
k*beta4=0.005: R=0.980202, 1-4k*beta4=0.9800, (1-R)/(4k*beta4)=0.98991, -lnR/(4k*beta4)=0.99984
k*beta4=0.010: R=0.960811, 1-4k*beta4=0.9600, (1-R)/(4k*beta4)=0.97973, -lnR/(4k*beta4)=0.99945
k*beta4=0.020: R=0.923252, 1-4k*beta4=0.9200, (1-R)/(4k*beta4)=0.95935, -lnR/(4k*beta4)=0.99816
k*beta4=0.100: R=0.676992, 1-4k*beta4=0.6000, (1-R)/(4k*beta4)=0.80752, -lnR/(4k*beta4)=0.97524
k*beta4=0.500: R=0.194461, 1-4k*beta4=-1.0000, (1-R)/(4k*beta4)=0.40277, -lnR/(4k*beta4)=0.81876
k*beta4=1.000: R=0.064908, 1-4k*beta4=-3.0000, (1-R)/(4k*beta4)=0.23377, -lnR/(4k*beta4)=0.68370
WKB failure at k*beta4 = 0.01
z_E/beta4 = 10.000, max|Q| = 62.500
peak of |d(1/p)/dz|: z/z_E = 0.6687, height = 10.175
edges |Q|=1: z/beta4 = 3.579 and 27.944
integral of p|Q| times sqrt(k*beta4) = 0.77253
integral of p|Q| up to inner edge = 0.05737
local R: inner edge 0.000801, outer edge 0.959379, far 0.960811
Coefficient b/beta4 from R at k*beta4 = 0.001
wall returns amplitude 0.3: numerical 0.5385, formula 0.5385
crossover l/beta4=0.5: numerical 0.9782, formula 0.9782
crossover l/beta4=2.0: numerical 0.7919, formula 0.7919
Worked example
m = 20 u, C4 = 400 E_h a0^4, l = 1000 a0
beta4 = 285.79 nm = 5400.6 a0
l/beta4 = 0.1852, b/beta4 = 0.99682
speed = 0.1 mm/s
  E/k_B = 0.0120 nK, k = 0.03149 1/um, k*beta4 = 0.00900
  z_E = 3012.4 nm, max|Q| = 69.44
  |Q|>1 from 1058.6 nm to 8572.1 nm
  R numerical = 0.96466, 1-4k*beta4 = 0.96400, exp(-4k*beta4) = 0.96464
  R with crossover = 0.96477
speed = 1.0 mm/s
  E/k_B = 1.2027 nK, k = 0.31492 1/um, k*beta4 = 0.09000
  z_E = 952.6 nm, max|Q| = 6.94
  |Q|>1 from 506.8 nm to 1790.5 nm
  R numerical = 0.70301, 1-4k*beta4 = 0.64000, exp(-4k*beta4) = 0.69768
  R with crossover = 0.70381
checks complete
```
